# Why closed lead channels alter the transmission of a ribbon

A narrow wire carries electrons at an energy where one transverse subband propagates. Far from a defect, every other subband is closed: its amplitude decays and carries no current to the contacts. Yet if the closed subbands are struck out of a transmission calculation, the answer can change by tens of per cent. The Caroli formula makes this look odd, because it weights the ends of the wire with coupling matrices \(\Gamma\) in which closed channels have no entry. The resolution is that \(\Gamma\) is half of what a lead does. The other half shifts energies inside the device, and closed channels take part in it.

## What a lead does to the device

Take a square-lattice ribbon with mesh \(a\), hopping \(-t\) and \(N\) sites per slice. The electrons are independent and coherent, there is no magnetic field, and the leads are clean and as wide as the device. Slices \(s=1,\dots,M\) form the device, with potential \(V_s\):

\[
E\psi_s=(h+V_s)\psi_s-t\psi_{s-1}-t\psi_{s+1}.
\]

The slice Hamiltonian \(h\) has site energy \(4t\), which puts the band floor of an infinitely wide lattice at zero. Its real orthonormal modes obey \(h\chi_n=\varepsilon_n\chi_n\). Since the hopping between slices is the same for all sites, a clean lead does not mix modes. A lead amplitude \(c_s\propto\lambda_n^s\) requires

\[
\lambda_n+\frac1{\lambda_n}=\frac{\varepsilon_n-E}{t}.
\]

The two roots have product 1. For \(|\varepsilon_n-E|<2t\) they are \(e^{\pm ika}\), with \(E=\varepsilon_n-2t\cos ka\). The outgoing root is \(e^{ika}\) with \(0<ka<\pi\), because its velocity \(2ta\sin ka/\hbar\) is positive. For \(\varepsilon_n-E>2t\) the mode is closed from below, and the decaying root is \(e^{-\kappa a}\), with \(2\cosh\kappa a=(\varepsilon_n-E)/t\). For \(\varepsilon_n-E<-2t\) it is closed from above, and the root is \(-e^{-\kappa a}\).

Beyond the last slice the wave is outgoing or decaying, so \(c_{M+1}=\lambda_nc_M\). The term \(-tc_{M+1}\) then equals \(\sigma_nc_M\) with \(\sigma_n=-t\lambda_n\). The whole lead is thus replaced by

\[
\Sigma=\sum_n\chi_n\sigma_n\chi_n^T=\Lambda-\frac i2\Gamma,\qquad
\Lambda=\frac{\Sigma+\Sigma^\dagger}{2},\qquad \Gamma=i(\Sigma-\Sigma^\dagger).
\]

Mode by mode:

- **Open:** \(\sigma_n=-te^{ika}\), so \(\Lambda_n=-t\cos ka\) and \(\gamma_n=2t\sin ka\).
- **Closed:** \(\sigma_n=\mp te^{-\kappa a}\), with the upper sign for closure from below. This is real, so \(\Lambda_n=\sigma_n\) and \(\gamma_n=0\).

The Hermitian part therefore contains open channels as well as closed ones.

The physical difference follows from the current. The wave equation gives the current from slice \(s\) to \(s+1\) as \((2t/\hbar)\,\mathrm{Im}(c_s^*c_{s+1})\). For a lead wave this is \((2t/\hbar)|c_s|^2\,\mathrm{Im}\lambda_n\), or \(\gamma_n|c_s|^2/\hbar\) in an open mode and zero in a decaying one. The anti-Hermitian part measures escape. The Hermitian part shifts energies, and it can be nonzero whether or not the wave escapes.

## Where the two parts enter the transmission

Send a wave of unit amplitude in open mode \(n\) from the left. With reflected amplitudes \(r_l\),

\[
\psi_1=\chi_n+\sum_l r_l\chi_l,\qquad
\psi_0=\frac{\chi_n}{\lambda_n}+\sum_l r_l\lambda_l\chi_l .
\]

The first equation gives \(r_l=\chi_l^T\psi_1-\delta_{ln}\). Inserting this in the second,

\[
-t\psi_0=\Sigma_L\psi_1-t\left(\frac1{\lambda_n}-\lambda_n\right)\chi_n
=\Sigma_L\psi_1+i\gamma_n\chi_n,
\]

because \(1/\lambda_n-\lambda_n=-2i\sin ka\). The incoming wave is thus a source \(i\gamma_n\chi_n\) on slice 1. With

\[
G=(E-H-\Sigma_L-\Sigma_R)^{-1},
\]

the amplitude leaving in mode \(m\) is \(i\gamma_nG_{mn}\), where \(G_{mn}=\chi_m^TG_{M1}\chi_n\). Normalizing by current multiplies it by \(\sqrt{\gamma_m/\gamma_n}\), which gives the Fisher-Lee relation

\[
t_{mn}=i\sqrt{\gamma_m\gamma_n}\,G_{mn}.
\]

Summing \(|t_{mn}|^2\) over open modes gives the Caroli formula

\[
T=\mathrm{Tr}\left[\Gamma_RG_{M1}\Gamma_LG_{M1}^\dagger\right].
\]

Closed channels are absent from both \(\Gamma\) factors, but \(G\) contains all of \(\Sigma\). To see their action, split the modes into open (\(o\)) and closed (\(c\)) sets. The definition of \(G\) gives two block equations:

\[
(E-H_{oo}-\Sigma_o)G_{oo}-H_{oc}G_{co}=1,
\]
\[
-H_{co}G_{oo}+(E-H_{cc}-\Lambda_c)G_{co}=0.
\]

Here \(\Sigma_o\) and \(\Lambda_c\) include both leads and act on the end slices. Solve the second equation for \(G_{co}\) and insert it in the first:

\[
G_{oo}=\left[E-H_{oo}-\Sigma_o-H_{oc}(E-H_{cc}-\Lambda_c)^{-1}H_{co}\right]^{-1}.
\]

An electron scatters from an open into a closed mode, spreads into the lead as a decaying tail, and scatters back. Where the inverse exists, the added term is Hermitian. It removes no electrons but changes the potential felt by the open ones.

There is a condition. Both \(h\) and the hopping are diagonal in the modes, so \(H_{oc}\) comes from the scatterer alone. A potential uniform across the ribbon has \(H_{oc}=0\), and closed channels then have no effect on \(T\).

Numerical tests on a ribbon six sites wide and four slices long, at \(E=0.5t\), \(t\) and \(5t\), bear this out. The highest energy includes channels closed from above. For random site potentials between \(-1.5t\) and \(1.5t\), the Fisher-Lee amplitudes agree with direct wave matching to about \(10^{-15}\). Deleting the closed part of \(\Sigma\) changes \(T\) by up to 0.12. For a barrier uniform across each slice, the change is at rounding level.

## One impurity cell, solved in full

Let the device be one slice with potential \(U\) on a single site, where mode \(n\) has amplitude \(\chi_n\). Suppose mode 1 is open and all others are closed from below. Without the impurity, \(g_n=1/(E-\varepsilon_n-2\sigma_n)\), the 2 counting both leads. The denominators are

\[
-2t\cos ka+2te^{ika}=2it\sin ka=i\gamma_1,
\]
\[
-2t\cosh\kappa_na+2te^{-\kappa_na}=-2t\sinh\kappa_na .
\]

Define

\[
A=\frac{\chi_1^2}{2t\sin ka},\qquad
B=\sum_{n>1}\frac{\chi_n^2}{2t\sinh\kappa_na},
\]

so that \(S=\sum_n\chi_n^2g_n=-iA-B\). Let \(\phi=\sum_n\chi_nG_{n1}\) be the response at the impurity site. The Dyson equation \(G_{n1}=g_1\delta_{n1}+g_n\chi_nU\phi\), multiplied by \(\chi_n\) and summed, gives \(\phi=g_1\chi_1+SU\phi\), hence \(\phi=g_1\chi_1/(1-US)\). Therefore

\[
G_{11}=g_1\left[1+\frac{\chi_1^2g_1}{1/U-S}\right]
=g_1\left[1-\frac{iA}{1/U+B+iA}\right].
\]

Since \(i\gamma_1g_1=1\),

\[
t_{11}=\frac{1/U+B}{1/U+B+iA},\qquad
T=\frac{(1/U+B)^2}{(1/U+B)^2+A^2}.
\]

Omitting the closed modes sets \(B=0\). Keeping them is the same as replacing the impurity strength by

\[
U_{\rm eff}=\frac{U}{1+UB}.
\]

Repulsion is weakened. Attraction is strengthened while \(|U|B<1\). At \(|U|B=1\) transmission vanishes, and beyond that \(U_{\rm eff}\) is positive. The zero has a direct meaning: with the open mode set aside, a state bound in the closed modes needs \(\phi_c=-BU\phi_c\), which is the same condition \(1+UB=0\).

As \(E\) rises to the second subband, \(\kappa_2\to0\). If \(\chi_2\neq0\), then \(B\to\infty\), \(U_{\rm eff}\to0\) and \(T\to1\). A long tail thus makes this impurity transparent just below threshold.

## How large the effect is

Consider a wire with the rough GaAs mass \(0.067\,m_e\), width 30 nm and mesh 2 nm, so \(t=142.2\) meV. The first two subbands start at 6.2 and 24.6 meV, and the electron energy is 15 meV, all measured from the band floor. One 2 nm cell, 10 nm from an edge, has \(U=-200\) meV.

The lead gives mode 1 \(\Lambda_1=-137.8\) meV and \(\gamma_1=70.1\) meV. Mode 2 has \(\Lambda_2=-109.7\) meV and \(\gamma_2=0\): an energy shift with no escape. Its size is mostly a lattice quantity: \(\Lambda_2=-te^{-\kappa_2a}\) follows \(t\propto1/a^2\), and is \(-0.77t\) here and \(-0.92t\) and \(-0.97t\) on meshes three and nine times finer. What enters \(B\) is the combination \(E-\varepsilon_2-2\Lambda_2=-2t\sinh\kappa_2a\). With 15 mesh intervals across the wire, \(\chi_1^2=(2/15)\sin^2(\pi/3)=0.1\), so \(A=0.1/0.0701=1.43\ \mathrm{eV}^{-1}\). The closed modes give \(B=3.11\ \mathrm{eV}^{-1}\). Then

\[
\frac1U+B=-5.00+3.11=-1.89\ \mathrm{eV}^{-1},\qquad
T=\frac{1.89^2}{1.89^2+1.43^2}\approx0.64 .
\]

Without closed modes, \(T=5.00^2/(5.00^2+1.43^2)=0.92\). The effective strength is \(-528\) meV instead of \(-200\) meV. On the impurity slice, 39% of the probability is in closed modes on this mesh; for a fully resolved 2 nm square the share at its centre is about 19%. Reversing the sign of \(U\), with all else fixed, gives \(T=0.97\) against the same open-only value of 0.92; on a converged mesh these are 0.96 and 0.92.

The energy dependence for the attractive cell is stronger still:

| \(E\) (meV) | \(T\), all modes | \(T\), open mode alone |
|---|---|---|
| 10.0 | 0.505 | 0.842 |
| 20.0 | 0.545 | 0.950 |
| 23.0 | 0.020 | 0.959 |
| 24.5 | 0.993 | 0.962 |

On this mesh the zero lies at 22.85 meV. An open-only model misses both the dip and the recovery above it. Both features survive mesh refinement, but the whole all-modes column shifts: for a fully resolved 2 nm square the four values are about 0.68, 0.81, 0.58 and 0.83, the second subband starts at 24.94 meV, and \(T\) approaches 1 just below that energy. The last section gives more detail.

## What to do in a calculation

Two omissions must be kept apart. Removing closed modes everywhere gives \(B=0\). Removing just their lead self-energy leaves them in the device but puts a hard wall at its edge. In the example this gives \(T=0.84\), which is also wrong for the infinite ribbon. On a nine times finer mesh, with the square inclusion as the device, it gives 0.92 against 0.81 with the full self-energy.

The second error can be cured with clean buffer slices. Put \(p\) of them on each side of the impurity and write \(q=\kappa_na\). The closed amplitude at distance \(s\) slices from the impurity is proportional to \(\sinh[q(p+1-s)]\), which vanishes at the wall \(s=p+1\). Seen from the impurity slice, each side contributes

\[
\sigma_n^{(p)}=-t\,\frac{\sinh(qp)}{\sinh[q(p+1)]}.
\]

Using \(\sinh(qp)=\sinh[q(p+1)]\cosh q-\cosh[q(p+1)]\sinh q\),

\[
E-\varepsilon_n-2\sigma_n^{(p)}
=-2t\cosh q+2t\,\frac{\sinh(qp)}{\sinh[q(p+1)]}
=-2t\sinh q\,\coth[q(p+1)].
\]

Each term of \(B\) is thus multiplied by \(\tanh[\kappa_na(p+1)]\). Since \(1-\tanh y=2/(e^{2y}+1)<2e^{-2y}\), and \(\kappa_2\) is the smallest decay constant, a relative error in \(B\) below \(\delta\) is ensured by

\[
(p+1)a\ge\frac{\ln(2/\delta)}{2\kappa_2}.
\]

Here \(1/\kappa_2=7.7\) nm, so \(\delta=0.01\) asks for about 20 nm per side. With 0, 3 and 10 buffer slices the calculation gives \(T=0.839\), 0.704 and 0.640, approaching 0.638. From 12 to 13 slices the error shrinks by a factor 0.5965, against the leading law \(e^{-2\kappa_2a}=0.5958\).

This rule controls \(B\), not the relative error of \(T\), which becomes sensitive near a transmission zero. The buffer also grows without limit as the second threshold is approached, if mode 2 couples to the impurity. Retaining the full \(\Sigma\) avoids the problem: it replaces the clean lead without approximation within this model, wherever the device boundary is drawn in the clean region.

Keeping mode 2 alone is not enough here. Its share of \(B\) is \(0.1/(2t\sinh\kappa_2a)\approx1.3\ \mathrm{eV}^{-1}\), less than half the total. A small scatterer excites many transverse modes, so their number must be converged.

## How far the example represents a device

The width and mass are in the range of narrow GaAs wires, but a 2 nm inclusion 200 meV deep, uniform through the well thickness, is a deliberately sharp scatterer. Smooth disorder from remote donors mixes subbands less abruptly. The mesh matters most among the corrections evaluated for \(T\). The same square inclusion on a three times finer mesh gives \(T=0.79\) with all modes and 0.93 with the open mode alone. Meshes nine and fifteen times finer both give 0.81 and 0.93. The closed channels still lower \(T\), but by about 0.12 instead of 0.29. The zero moves too: on the nine times finer mesh it lies at 23.93 meV, and \(T\) at 23 meV is 0.57 instead of 0.02. The coarse-mesh numbers illustrate the mechanism and are not converged values for a 2 nm square.

Other changes, each made separately on the coarse mesh, are smaller. Thermal averaging at 4 K leaves \(T\) at 0.64. Walls of rough height 300 meV, treated roughly by widening the wire by the 1.4 nm tail on each side, give an estimate of about 0.64; placing such walls directly on the lattice gives 0.62 or 0.63, depending on whether the site at each edge carries half or all of the wall height. Three effects were sized but not carried through to \(T\):

- Nonparabolicity changes the mass by about 2% at the electron energy and by a nominal 27% inside the inclusion, if only the energy in the plane is counted. The vertical ground-state energy of a 10 nm well with hard walls, 56 meV, raises these estimates to about 9% and 34%, so a calculation for a real well should use a mass suited to its subband.
- The Coulomb energy at one wire width is 3.7 meV, against 8.8 meV of kinetic energy along the wire, so a self-consistent potential may be needed.
- For a 10 nm well with hard walls, the next vertical subband lies 168 meV higher. An inclusion that does not span the thickness can couple to it, unless it is symmetric about the mid-plane of the well, and can couple to higher vertical subbands, adding further closed channels.

The separation into orthogonal modes also assumes uniform hopping between slices and no magnetic field; other leads need their own mode analysis. The numerical output gives the remaining values.

## Table of computed values

```
general test: largest self-energy error = 3.6e-10 t
general test: largest Fisher-Lee amplitude error = 9.5e-16
disorder: largest T change on cutting closed Sigma = 0.1218
uniform barrier: same change = 5.6e-16
mass (rough GaAs) = 0.067 m_e; mesh = 2.0 nm; width = 30.0 nm
inclusion: distance from edge = 10.0 nm; U = -200 meV
sites per slice = 14; hopping t = 142.16 meV
subband bottoms 1, 2, 3 = 6.213, 24.581, 54.302 meV
electron energy = 15.0 meV
mode 1: Lambda = -137.77 meV, Gamma = 70.14 meV
mode 2: Lambda = -109.74 meV, Gamma = 0.00 meV
mode 2 amplitude decay length = 7.73 nm
1/U = -5.000 1/eV; A = 1.426 1/eV; B = 3.107 1/eV
effective U = -528.3 meV
T, all modes = 0.6380
T, closed modes omitted = 0.9248
T, only closed self-energy omitted = 0.8393
T for U = 200 meV: all modes = 0.9700, open only = 0.9248
closed-mode share of probability on impurity slice = 0.3892
closed Sigma omitted, 0 buffer slices per side: T = 0.83927
closed Sigma omitted, 1 buffer slices per side: T = 0.77760
closed Sigma omitted, 3 buffer slices per side: T = 0.70360
closed Sigma omitted, 6 buffer slices per side: T = 0.65458
closed Sigma omitted, 10 buffer slices per side: T = 0.64021
error ratio per added slice = 0.5965; exp(-2 kappa_2 a) = 0.5958
E = 10.0 meV: T all modes = 0.5050, open only = 0.8425
E = 20.0 meV: T all modes = 0.5448, open only = 0.9503
E = 23.0 meV: T all modes = 0.0203, open only = 0.9586
E = 24.5 meV: T all modes = 0.9926, open only = 0.9618
transmission zero at E = 22.849 meV; T there = 2.7e-28
T at 1e-6 meV below subband 2 = 0.9999999
mesh three times finer: T all modes = 0.7942, open only = 0.9299
thermal energy at 4 K = 0.345 meV; averaged T = 0.6367
soft wall (rough height 300 meV): tail = 1.41 nm; estimated T = 0.6430
nonparabolic mass change (rough gap 1.4 eV): at E = 1.9 %
same estimate inside inclusion = 26.7 %
Coulomb energy at one width (rough permittivity 13) = 3.69 meV
kinetic energy along wire = 8.79 meV
second vertical subband (10 nm hard-wall well) lies 168 meV higher
```
